# Growing from a seed: the logistic law of quadratic autocatalysis

In quadratic autocatalysis, a small seed gives a slow start, a burst and a slow finish. Eight problems derive this course and then use it for acid release in a photoresist film. At each **Stop and predict**, cover what follows and commit yourself to an answer before reading on.

**Conventions.** The reaction is

$$\mathrm{A + B \longrightarrow 2B}.$$

It is irreversible and runs in a closed, well-mixed vessel of constant volume and temperature. The concentrations are $a(t)$ and $b(t)$, with starting values $a_0>0$ and $b_0>0$. The starting amount $b_0$ is called the seed. The rate $r$ counts reaction events per volume and time, and mass action gives $r=kab$ with a constant $k>0$. No other reaction makes or removes A or B. The symbol $\ln$ is the natural logarithm.

## Problem 1. From two unknowns to one

Write the rate equations for $a$ and $b$, find a conserved quantity, and obtain an equation for $b$ alone.

**Stop and predict.** Two B appear on the right of the reaction. Does $b$ grow at the rate $2r$ or at the rate $r$?

### Solution

Each event uses up one B and makes two, so the net gain is one B. It also removes one A. Hence

$$\frac{da}{dt}=-kab,\qquad \frac{db}{dt}=+kab .$$

The sum of the two right-hand sides is zero. The total

$$c_0=a+b=a_0+b_0$$

therefore keeps its starting value. Putting $a=c_0-b$ into the second equation gives

$$\frac{db}{dt}=k\,b\,(c_0-b).$$

This is the logistic equation. The factor $b$ expresses the catalysis by the product, and the factor $c_0-b$ expresses the consumption of the reactant.

## Problem 2. The two ends of the reaction

Find the steady states of the logistic equation. Determine how a small departure from each of them develops.

**Stop and predict.** One end of the reaction has almost no B, the other almost no A. Which of the two departures grows, and which has the larger rate constant?

### Solution

The right-hand side vanishes at $b=0$ and at $b=c_0$.

Near $b=0$, keep the terms of first order in $b$:

$$\frac{db}{dt}\approx kc_0\,b .$$

A small amount of B grows exponentially with rate constant $kc_0$, so this steady state is unstable.

Near $b=c_0$, the small quantity is the remaining reactant $a=c_0-b$. To first order in $a$,

$$\frac{da}{dt}=-kab\approx -kc_0\,a .$$

The remaining A decays exponentially, so this steady state is stable. Growth at the start and decay at the end have the same rate constant, $kc_0$.

A vessel with $b=0$ stays at $b=0$, because the rate is then zero. The reaction needs a seed.

## Problem 3. A variable that makes the problem linear

Solve the logistic equation by following the ratio $u=b/a$.

**Stop and predict.** With a small seed, $b$ at first grows nearly as $e^{kc_0t}$ while $a$ hardly changes. At the end $a$ falls as $e^{-kc_0t}$ while $b$ hardly changes. What does this suggest for $b/a$ at intermediate times?

### Solution

Both ends suggest that $b/a$ grows as $e^{kc_0t}$. The quotient rule shows that this holds throughout:

$$\frac{du}{dt}=\frac{1}{a}\frac{db}{dt}-\frac{b}{a^2}\frac{da}{dt}
=kb+\frac{kb^2}{a}=k\,\frac{b}{a}\,(a+b)=kc_0\,u .$$

The equation for $u$ is linear, and its solution is

$$\frac{b}{a}=\frac{b_0}{a_0}\,e^{kc_0t}.$$

To return to $b$, use $a=c_0-b$. From $u=b/(c_0-b)$ follows $b=c_0u/(1+u)=c_0/(1+1/u)$, and so

$$\boxed{\,b(t)=\frac{c_0}{1+\dfrac{a_0}{b_0}\,e^{-kc_0t}}\,}$$

Check the two ends. At $t=0$ the denominator is $(b_0+a_0)/b_0=c_0/b_0$, which gives $b=b_0$. For $t\to\infty$ the exponential vanishes and $b\to c_0$.

## Problem 4. When is the reaction fastest?

Find the largest rate and the time at which it occurs. State what happens when the vessel starts with more B than A.

**Stop and predict.** The rate is the product of two concentrations with a fixed sum. At what composition is such a product largest?

### Solution

Complete the square in the rate:

$$r=kb(c_0-b)=\frac{kc_0^2}{4}-k\left(b-\frac{c_0}{2}\right)^2 .$$

The second term is never positive and vanishes at $b=c_0/2$, where $a=b$. The largest possible rate is therefore

$$r_{\max}=\frac{kc_0^2}{4}.$$

Equal concentrations mean $u=1$. Setting $(b_0/a_0)\,e^{kc_0t^*}=1$ gives

$$t^*=\frac{1}{kc_0}\ln\frac{a_0}{b_0}.$$

There are two cases.

- For $a_0>b_0$ the time $t^*$ is positive. The rate rises until $t^*$ and falls afterwards.
- For $a_0\le b_0$ the composition starts at or beyond the midpoint. Since $b$ grows, the rate falls from the beginning, and its largest value is the starting value $ka_0b_0$.

In the first case $t^*$ serves as the measure of the lag. The seed enters $t^*$ through a logarithm, while the peak rate contains the total $c_0$ alone.

## Problem 5. The shape of the burst

Take $a_0>b_0$. Write the rate as a function of the time measured from the peak. Find how long the rate stays above half its maximum, and how much B forms in that interval.

**Stop and predict.** Keep $c_0$ fixed and reduce the seed. Does the burst become broader, become narrower, or merely move?

### Solution

By the definition of $t^*$, $a_0/b_0=e^{kc_0t^*}$. With the abbreviation $\theta=kc_0(t-t^*)$ the solution becomes

$$b=\frac{c_0}{1+e^{-\theta}}=\frac{c_0}{2}\left[1+\tanh\frac{\theta}{2}\right].$$

Then $a=c_0-b=\tfrac{c_0}{2}\left[1-\tanh(\theta/2)\right]$, and the rate is

$$r=kab=\frac{kc_0^2}{4}\left[1-\tanh^2\frac{\theta}{2}\right]=\frac{kc_0^2}{4}\,\frac{1}{\cosh^2(\theta/2)} .$$

At fixed $c_0$ the seed appears in $t^*$ alone. A smaller seed moves the burst to later times without changing its shape.

The rate is half its maximum where $\cosh(\theta/2)=\sqrt2$, that is, at $\theta=\pm2\ln(1+\sqrt2)$. The full width at half maximum is

$$\Delta t=\frac{4\ln(1+\sqrt2)}{kc_0},$$

or 3.53 in units of $1/(kc_0)$.

At the two half-height points $\tanh(\theta/2)=\pm1/\sqrt2$. Between them $b$ rises by $c_0/\sqrt2$, which is 70.7 percent of the total. The whole interval lies after $t=0$ if the seed is below the lower half-height value,

$$b_0<\frac{c_0}{2}\left(1-\frac{1}{\sqrt2}\right).$$

## Problem 6. How much delay does a smaller seed buy?

Keep $c_0$ fixed and divide the seed by a factor $m>1$. Find the change of $t^*$, and compare it with the change of the starting rate.

**Stop and predict.** With a small seed, one tenth of the seed gives about one tenth of the starting rate. Does the lag become ten times longer?

### Solution

Let $q=b_0/c_0$ be the seed fraction, with $q<1/2$. Then $a_0/b_0=(1-q)/q$ and

$$kc_0t^*=\ln\frac{1-q}{q}.$$

Replacing $q$ by $q/m$ and subtracting gives

$$kc_0\,\delta t^*=\ln m+\ln\frac{1-q/m}{1-q}.$$

The second term is positive and smaller than $\ln[1/(1-q)]$. It vanishes as $q\to0$. For small seeds each division by $m$ thus adds the same delay, $\ln m/(kc_0)$.

The starting rate relative to the peak rate is

$$\frac{ka_0b_0}{kc_0^2/4}=4q(1-q),$$

which is proportional to $q$ for small $q$. The table compares the two quantities.

| Seed fraction $q$ | Lag $kc_0t^*$ | Starting rate / peak rate |
|---|---|---|
| 1/10 | 2.20 | 0.360 |
| 1/100 | 4.60 | 0.0396 |
| 1/1000 | 6.91 | 0.00400 |
| 1/1000000 | 13.8 | 4.00 × 10⁻⁶ |

From the third row to the last the seed falls by a factor of 1000, but the lag only doubles. The reason is exponential growth: the smaller seed needs extra time to grow by the factor $m$, and this time is proportional to $\ln m$. The lag still has no upper bound, since $\ln(1/q)$ grows without limit as $q\to0$.

## Problem 7. Early growth, and a test with two readings

(a) Compare $b(t)$ with the early exponential law $E(t)=b_0e^{kc_0t}$.

(b) In a made-up run, the fraction $y=b/c_0$ is 0.2 at 40 s and 0.7 at 75 s. Find $kc_0$, the peak time and the seed fraction.

**Stop and predict.** The exponential law leaves out the consumption of A. Does it give too much B or too little? And which function of $y$ turns the whole run into a straight line?

### Solution

**(a)** Multiply the numerator and the denominator of the logistic solution by $b_0e^{kc_0t}=E$:

$$b=\frac{c_0E}{E+a_0},\qquad\text{so}\qquad \frac{E}{b}=\frac{E+a_0}{c_0}=1+\frac{E-b_0}{c_0}.$$

The exponential law gives too much B for every $t>0$, and its relative excess is $(E-b_0)/c_0$. The excess reaches one tenth when $E=b_0+c_0/10$, at the time

$$t_{10}=\frac{1}{kc_0}\ln\left(1+\frac{c_0}{10\,b_0}\right).$$

**(b)** Problem 3 supplies the straight line. Since $b/a=y/(1-y)$,

$$\ln\frac{y}{1-y}=kc_0\,(t-t^*).$$

Two readings fix the slope:

$$kc_0=\frac{1}{t_2-t_1}\left[\ln\frac{y_2}{1-y_2}-\ln\frac{y_1}{1-y_1}\right].$$

The result is $kc_0=$ 0.0638 s⁻¹. The line crosses zero at

$$t^*=t_1-\frac{1}{kc_0}\ln\frac{y_1}{1-y_1},$$

which gives a peak time of 61.7 s. Following the line back to $t=0$ gives the seed fraction $q=1/(1+e^{kc_0t^*})=$ 0.0191.

The fractions yield the product $kc_0$, because $dy/dt=kc_0\,y(1-y)$ contains $k$ and $c_0$ in no other combination. A separate value of $c_0$ is needed to obtain $k$. Two readings also cannot test the law, since a straight line passes through any two points. A third reading can.

## Problem 8. Acid that releases acid in a resist film

A model photoresist film contains an ester A. Exposure to light produces a little strong acid B. During the bake, acid catalyses the cleavage of the ester, and each cleavage releases one more molecule of the same acid. The catalysing acid is recovered, so the net scheme is $\mathrm{A+B\to2B}$, with the other fragments of the ester left out.

The premises are these. The rate is $kab$ at the fixed bake temperature. Acid is neither neutralised nor lost, and no ester cleaves without acid. Exposure leaves the ester concentration unchanged and makes acid in proportion to the dose. Each region is uniform and exchanges no acid with its neighbours.

The assumed parameters are $a_0=$ 0.08 nm⁻³, $k=$ 0.8 nm³ s⁻¹, and a seed $b_0=$ 0.001 nm⁻³ in a bright region. All numbers below belong to this model.

(a) Find the lag and the peak rate in the bright region.

(b) Find the extra lag when the dose is halved.

(c) A dim region receives one tenth of the bright dose. Compare the acid in the two regions after a short bake and after a long bake.

**Stop and predict.** The acid concentrations start in the ratio 10 to 1. Does autocatalysis raise this contrast, keep it, or reduce it?

### Solution

**(a)** The total is $c_0=$ 0.0810 nm⁻³ and the growth constant is $kc_0=$ 0.0648 s⁻¹. Problem 4 gives

$$t^*=\frac{\ln(a_0/b_0)}{kc_0},$$

which is 67.6 s. The rate then has its peak value $kc_0^2/4=$ 0.00131 nm⁻³ s⁻¹. This is 20.5 times the starting rate $ka_0b_0$.

The seed satisfies the condition of Problem 5, so the full half-height interval lies after the start of the bake. The interval lasts 54.4 s.

**(b)** Here $a_0$ is fixed, so halving the seed also lowers $c_0$ slightly. Put the new seed into both places of the formula:

$$t^*_{1/2}=\frac{\ln(2a_0/b_0)}{k(a_0+b_0/2)} .$$

The new lag is 78.8 s, which is 11.2 s longer than before. Half the dose costs far less than a doubled lag.

**(c)** Let subscript 1 denote the bright region and 2 the dim one. From $db/dt=kab$ in each region,

$$\frac{d}{dt}\ln\frac{b_1}{b_2}=k\,(a_1-a_2).$$

Both regions start with the same ester concentration, so the contrast is stationary at $t=0$. For the later course, use

$$\frac{d}{dt}\ln\frac{a_1}{a_2}=-k\,(b_1-b_2).$$

As long as $a_1\le a_2$, the larger total in the bright region ensures $b_1>b_2$, and $a_1/a_2$ keeps falling. It starts at 1, so $a_1<a_2$ for every $t>0$. The contrast $b_1/b_2$ therefore falls throughout the bake. The bright region exhausts its ester sooner, and the dim region catches up.

For the short bake, take the time $t_{10}$ of Problem 7 for the bright region, 34.1 s. The logistic solution, used with each region's own seed and total, gives these values.

| Bake time (s) | Bright acid (nm⁻³) | Dim acid (nm⁻³) | Contrast |
|---|---|---|---|
| 0 | 0.001 | 1.00 × 10⁻⁴ | 10 |
| 34.1 | 0.00827 | 8.79 × 10⁻⁴ | 9.41 |
| 102 | 0.0729 | 0.0365 | 2.00 |

The long bake is chosen so that the bright region reaches nine tenths of its total. Setting $b/a=9$ in Problem 3 gives its duration,

$$t_{\mathrm{long}}=\frac{1}{kc_0}\ln\frac{9a_0}{b_0}.$$

In the early stage both seeds are multiplied by nearly the same factor, and more than nine tenths of the starting contrast survives. After the long bake less than a quarter of it is left. For $t\to\infty$ each region approaches its own total, and the contrast tends to $(a_0+b_0)/(a_0+b_0/10)=$ 1.011.

A region without any seed behaves differently: by Problem 2 it stays free of acid for any bake time. In this model the logarithm thus makes the bake forgiving towards a weak dose, and for the same reason it lets a weakly exposed region react almost as fully as a strongly exposed one, given time.